# Appendix: The Linde–Norbury rule from screened Coulomb scattering

The Linde–Norbury rule states that the resistivity added by a dilute solute grows as the square of the valence difference between solute and host. It is derived here for free electrons scattered by Thomas–Fermi screened charges in the first Born approximation, and evaluated for a model of copper wiring containing Zn, Ga or Ge.

## 1. Premises and conventions

SI units are used, $e>0$ is the elementary charge, and an electron carries $-e$. The premises are these.

1. The conduction electrons of the host are free electrons of mass $m$ and density $n$ in a uniform neutralising background, with two spin states. They are taken in the limit of zero temperature.
2. A solute atom replaces a host atom. It acts as a fixed point charge $\Delta Z\,e$ added to the background, where $\Delta Z$ is the solute valence minus the host valence. Differences between the ion cores and displacements of neighbouring atoms are left out.
3. The electrons screen this charge according to the linearised Thomas–Fermi relation.
4. Scattering is treated to lowest order in the screened potential.
5. The solutes sit at independent random positions with density $n_i$, and the resistivity is kept to first order in $n_i$. The host without solutes does not scatter, so the whole resistivity is the solute term $\Delta\rho$.

The Fermi wavevector, energy and velocity are

$$k_F=(3\pi^2 n)^{1/3},\qquad E_F=\frac{\hbar^2k_F^2}{2m},\qquad v_F=\frac{\hbar k_F}{m}.$$

The density of states at the Fermi energy, per volume and for both spins, follows from $n\propto E_F^{3/2}$:

$$g=\frac{dn}{dE_F}=\frac{3n}{2E_F}=\frac{mk_F}{\pi^2\hbar^2}.$$

The last form results from inserting $n=k_F^3/(3\pi^2)$ and the expression for $E_F$.

## 2. The screened potential

Let $\phi(\mathbf r)$ be the electrostatic potential around one solute at the origin, and $\delta n(\mathbf r)$ the change in electron density. In the Thomas–Fermi description the local kinetic energy at the top of the filled states, plus the potential energy $-e\phi$, equals the common value $E_F$:

$$\frac{\hbar^2}{2m}\left[3\pi^2(n+\delta n)\right]^{2/3}-e\phi=E_F .$$

Solving for the density gives

$$n+\delta n=n\left(1+\frac{e\phi}{E_F}\right)^{3/2}.$$

To first order in $\phi$ this is $\delta n=(3n/2E_F)\,e\phi=g\,e\phi$. By premise 3 this linear relation is used at every $r$.

The Poisson equation contains the solute charge and the charge $-e\,\delta n$ of the added electrons:

$$\nabla^2\phi=-\frac{\Delta Z\,e}{\varepsilon_0}\,\delta(\mathbf r)+\frac{e\,\delta n}{\varepsilon_0}.$$

Inserting $\delta n$ yields

$$\nabla^2\phi-q_0^2\phi=-\frac{\Delta Z\,e}{\varepsilon_0}\,\delta(\mathbf r),\qquad q_0^2=\frac{e^2g}{\varepsilon_0}=\frac{3ne^2}{2\varepsilon_0E_F}.$$

For $r>0$, the function $r\phi$ obeys $(r\phi)''=q_0^2\,(r\phi)$. The solution that vanishes at infinity is proportional to $e^{-q_0r}$. The delta function fixes its amplitude, because near the origin $\phi$ must approach the bare Coulomb potential. The potential energy of an electron is therefore

$$U(r)=-e\phi(r)=-\frac{\Delta Z\,e^2}{4\pi\varepsilon_0\,r}\,e^{-q_0r}.$$

Its Fourier transform follows after integration over angles:

$$U_q=\int U(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r
=-\frac{\Delta Z\,e^2}{\varepsilon_0\,q}\int_0^\infty e^{-q_0r}\sin(qr)\,dr
=-\frac{\Delta Z\,e^2}{\varepsilon_0\,(q^2+q_0^2)} .$$

Two properties are used below. First, $q_0$ depends on the host and not on $\Delta Z$, so $U_q$ is strictly proportional to $\Delta Z$. Second, $U_0=-\Delta Z/g$. The number of screening electrons is $\int\delta n\,d^3r=-gU_0=\Delta Z$, so the solute charge is fully compensated.

With the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$, the screening wavevector becomes

$$q_0^2=\frac{4k_F}{\pi a_0}.$$

## 3. Scattering by many random solutes

Because the screening is linear, the potential energy of all $N_i$ solutes in a volume $V$ is the sum of the single potentials centred at $\mathbf R_j$. Between normalised plane waves, with $\mathbf q=\mathbf k'-\mathbf k$, the matrix element is

$$\langle\mathbf k'|U_{\rm tot}|\mathbf k\rangle=\frac{U_q}{V}\sum_{j=1}^{N_i}e^{-i\mathbf q\cdot\mathbf R_j}.$$

The transition rate contains the squared modulus of the sum. Its $N_i$ diagonal terms each equal 1. Each off-diagonal term averages to the product of two averages of the form $V^{-1}\int e^{\pm i\mathbf q\cdot\mathbf R}\,d^3R$, which vanish for $\mathbf q\neq0$ under periodic boundary conditions. Hence

$$\Big\langle\Big|\sum_j e^{-i\mathbf q\cdot\mathbf R_j}\Big|^2\Big\rangle=N_i\qquad(\mathbf q\ne0).$$

The term $\mathbf q=0$ leaves the electron in its state and does not affect transport. With $n_i=N_i/V$, Fermi's golden rule gives the averaged rate

$$W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\,\frac{n_i}{V}\,|U_q|^2\,\delta(E_{k'}-E_k).$$

The spin is conserved because $U$ does not act on it. The rate is symmetric in $\mathbf k$ and $\mathbf k'$, and at fixed energy it depends on the angle $\theta$ between them alone.

## 4. From the rate to the resistivity

A weak uniform electric field $\boldsymbol{\mathcal E}$ changes the occupation from the equilibrium function $f_0(E)$ to $f_0+f_1$. The equation of motion is $\hbar\dot{\mathbf k}=-e\boldsymbol{\mathcal E}$. In the collision term the exclusion factors combine as $f'(1-f)-f(1-f')=f'-f$, since $W$ is symmetric. The elastic collisions leave $f_0$ unchanged. The steady-state Boltzmann equation, linear in the field, is then

$$-e\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\left[f_1(\mathbf k')-f_1(\mathbf k)\right],$$

where $\mathbf v=\hbar\mathbf k/m$ and $\nabla_{\mathbf k}f_0=\hbar\mathbf v\,\partial f_0/\partial E$ were used.

Try the form

$$f_1(\mathbf k)=e\,\tau(E)\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}.$$

Scattering preserves energy, so $\tau$ and $\partial f_0/\partial E$ are the same before and after it. Summing $\mathbf v'$ over the azimuth about $\mathbf k$ removes its perpendicular part and leaves $\mathbf v\cos\theta$. The right-hand side becomes

$$-e\,\tau\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta).$$

The trial form therefore solves the equation if

$$\frac1\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta).$$

The current density is the sum of $-e\mathbf v f_1$ over both spins, divided by the volume. The angular average of $\mathbf v(\boldsymbol{\mathcal E}\cdot\mathbf v)$ is $v^2\boldsymbol{\mathcal E}/3$, and at zero temperature $-\partial f_0/\partial E=\delta(E-E_F)$. This gives

$$\mathbf j=e^2\tau\,\frac{g\,v_F^2}{3}\,\boldsymbol{\mathcal E}=\frac{ne^2\tau}{m}\,\boldsymbol{\mathcal E},$$

because $g\,v_F^2/3=(3n/2E_F)(2E_F/m)/3=n/m$. Thus $\Delta\rho=m/(ne^2\tau)$, with $\tau$ taken at the Fermi energy.

To evaluate $\tau$, replace the sum over final states of one spin by $V\int d^3k'/(2\pi)^3$. The radial integral over the energy delta function is

$$\int_0^\infty k'^2\,\delta(E_{k'}-E_F)\,dk'=\frac{mk_F}{\hbar^2}.$$

Collecting factors gives

$$\frac1\tau=n_i\,\frac{mk_F}{4\pi^2\hbar^3}\int|U_q|^2(1-\cos\theta)\,d\Omega=n_i\,v_F\,\sigma_{\rm tr},$$

with the transport cross-section

$$\sigma_{\rm tr}=\int\left(\frac{m}{2\pi\hbar^2}\right)^2|U_q|^2\,(1-\cos\theta)\,d\Omega .$$

The factor multiplying $1-\cos\theta$ is the Born differential cross-section. Since $mv_F=\hbar k_F$, the resistivity is

$$\boxed{\;\Delta\rho=\frac{\hbar k_F\,n_i\,\sigma_{\rm tr}}{ne^2}\;}$$

## 5. The transport cross-section

Both wavevectors have length $k_F$, so $q=2k_F\sin(\theta/2)$. Introduce

$$x=\sin^2(\theta/2),\qquad y=\left(\frac{q_0}{2k_F}\right)^2 .$$

Then $q^2+q_0^2=4k_F^2(x+y)$, $1-\cos\theta=2x$ and $\sin\theta\,d\theta=2\,dx$. The variable $x$ runs from 0 to 1. With $d\Omega=2\pi\sin\theta\,d\theta$,

$$\sigma_{\rm tr}=2\pi\left(\frac{m\,\Delta Z\,e^2}{2\pi\hbar^2\varepsilon_0}\right)^2\frac{1}{16k_F^4}\int_0^1\frac{4x\,dx}{(x+y)^2}.$$

Write the numerator of the remaining integrand as $x=(x+y)-y$. This gives

$$L(y)\equiv\int_0^1\frac{x\,dx}{(x+y)^2}=\left[\ln(x+y)+\frac{y}{x+y}\right]_0^1=\ln\!\left(1+\frac1y\right)-\frac{1}{1+y},$$

where the last step uses $y/(1+y)-1=-1/(1+y)$.

For the prefactor, $m/(\hbar^2k_F^2)=1/(2E_F)$, so that

$$\frac14\left(\frac{m\,\Delta Z\,e^2}{2\pi\hbar^2\varepsilon_0k_F^2}\right)^2=\left(\frac{\Delta Z\,e^2}{8\pi\varepsilon_0E_F}\right)^2 .$$

The result is

$$\boxed{\;\sigma_{\rm tr}=2\pi\left(\frac{\Delta Z\,e^2}{8\pi\varepsilon_0E_F}\right)^2\left[\ln\!\left(1+\frac1y\right)-\frac1{1+y}\right]\;}$$

A shorter form shows which quantities matter. From $q_0^2=4k_F/(\pi a_0)$ one finds $y=1/(\pi k_Fa_0)$. The length in the prefactor is $e^2/(8\pi\varepsilon_0E_F)=1/(a_0k_F^2)=\pi y/k_F$. Hence

$$\sigma_{\rm tr}=\frac{2\pi^3\,\Delta Z^2}{k_F^2}\,y^2L(y).$$

The limit of large $y$ provides a check. Expanding in $1/y$,

$$L(y)=\left(\frac1y-\frac1{2y^2}\right)-\left(\frac1y-\frac1{y^2}\right)+\dots=\frac1{2y^2}+\dots,$$

so $\sigma_{\rm tr}\to\pi^3\Delta Z^2/k_F^2$. The same value follows directly. For $q_0\gg2k_F$ the potential $U_q$ may be replaced by $U_0=-\Delta Z/g$, the scattering is isotropic, and the cross-section is

$$4\pi\left(\frac{m}{2\pi\hbar^2}\,\frac{\Delta Z}{g}\right)^2=4\pi\left(\frac{\pi\,\Delta Z}{2k_F}\right)^2=\frac{\pi^3\Delta Z^2}{k_F^2}.$$

## 6. The rule

Let $c$ be the atomic fraction of solute, $n_a$ the density of atomic sites and $z$ the number of conduction electrons per host atom. Then $n_i=c\,n_a$ and $n=z\,n_a$. The electrons brought by the solutes change the mean density by $c\,\Delta Z\,n_a$. Since $\Delta\rho$ is already of first order in $c$, this change enters at order $c^2$ and is dropped under premise 5. Combining the results of Sections 4 and 5,

$$\boxed{\;\Delta\rho=K\,c\,\Delta Z^2,\qquad K=\frac{2\pi^3\hbar}{z\,e^2k_F}\,y^2L(y)\;}$$

The coefficient $K$ contains properties of the host electrons and no property of the solute. For different solutes at equal concentration in one host, $\Delta\rho$ is therefore proportional to $\Delta Z^2$. This is the Linde–Norbury rule. The sign of $\Delta Z$ drops out, so attractive and repulsive solutes with equal $|\Delta Z|$ give the same resistivity at this order.

## 7. The condition on the Born approximation

Premise 4 can be tested with the scattering phase shifts $\eta_l$ at the Fermi energy. To first order in the potential they are

$$\eta_l=-\frac{2mk_F}{\hbar^2}\int_0^\infty U(r)\,j_l^2(k_Fr)\,r^2\,dr,$$

where $j_l$ is a spherical Bessel function. For $l=0$, insert $j_0(k_Fr)=\sin(k_Fr)/(k_Fr)$ and $U(r)$:

$$\eta_0=\frac{2\Delta Z}{k_Fa_0}\int_0^\infty e^{-q_0r}\,\frac{\sin^2(k_Fr)}{r}\,dr .$$

The integral equals $\frac14\ln(1+4k_F^2/q_0^2)$. To see this, differentiate it with respect to $k_F$. The derivative is $\int_0^\infty e^{-q_0r}\sin(2k_Fr)\,dr=2k_F/(q_0^2+4k_F^2)$, and the integral vanishes at $k_F=0$; here $q_0$ is held fixed. With $1/(k_Fa_0)=\pi y$,

$$\eta_0=\frac{\pi y\,\Delta Z}{2}\,\ln\!\left(1+\frac1y\right).$$

The first-order treatment requires $|\eta_0|\ll1$. At fixed host density this is a condition on $\Delta Z$. The quadratic law is thus the leading term of an expansion in $\Delta Z$.

The phase shifts also confirm the strength of the screening. The identity $\sum_l(2l+1)j_l^2=1$ gives

$$\frac2\pi\sum_l(2l+1)\,\eta_l=-\frac{4mk_F}{\pi\hbar^2}\int_0^\infty U\,r^2\,dr=-\frac{mk_F}{\pi^2\hbar^2}\,U_0=-gU_0=\Delta Z .$$

This is the Friedel sum rule, satisfied here to first order in $\Delta Z$.

## 8. Numerical illustration: Zn, Ga and Ge in a model of copper wiring

The atomic numbers of Cu, Zn, Ga and Ge are 29, 30, 31 and 32. Under premise 2 the excess nuclear charge is the excess charge of the solute ion, so $\Delta Z=1$, 2 and 3. The host is represented by free electrons with an assumed density of 8 × 10²² cm⁻³ and an assumed valence $z=$ 1. The solute content is 1 at.% in each case. The numbers below belong to this model.

The host quantities are

- $k_F=$ 13.3 nm⁻¹ and $E_F=$ 6.77 eV,
- $q_0=$ 17.9 nm⁻¹, which gives a screening length $1/q_0=$ 0.0558 nm,
- $y=$ 0.451 and $L(y)=$ 0.479.

Inserting them into the formulas of Sections 5 to 7 gives the following values.

| Solute | $\Delta Z$ | $\sigma_{\rm tr}$ (Å²) | $\Delta\rho$ (nΩ m) | first-order $\eta_0$ (rad) |
|---|---|---|---|---|
| Zn | 1 | 3.40 | 18.6 | 0.828 |
| Ga | 2 | 13.6 | 74.6 | 1.66 |
| Ge | 3 | 30.6 | 168 | 2.48 |

The resistivities stand in the ratio 1 : 4 : 9. The last column shows that $\eta_0$ exceeds one half for Zn and exceeds 1 for Ga and Ge, so the condition $|\eta_0|\ll1$ is not met at this electron density. The tabulated resistivities are therefore values of the leading term $K\,c\,\Delta Z^2$, and the derivation does not establish them as the full resistivity of the screened potential.